# Where Dopant Incorporation Peaks When Activated Reaction Competes with Desorption: a program that tests the result

```python
"""
Result under test: a precursor reacts on a growing surface with probability
s0*exp(-Er/kT); the dopant adatom is then buried at rate b = R/d or desorbs
at rate g = nu*exp(-Ed/kT).  At fixed growth rate R the incorporation peaks
where the desorbed fraction of reacted dopants, g/(b+g), equals Er/Ed.
Er, Ed: reaction and desorption barriers (eV); d: layer spacing;
nu: desorption prefactor (1/s); T: surface temperature (K).
Buried fractions are integrated over waiting times and peaks are found by
numerical maximization, then compared with the derived formulas.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

KB = const.k / const.e                      # eV/K
LOG_STEP = 0.1
LOG_TIME = np.arange(-45.0, 6.0, LOG_STEP)  # logarithm of time times b
NODES, WEIGHTS = np.polynomial.legendre.leggauss(80)


def desorption_rate(T, Ed, nu):
    return nu * np.exp(-Ed / (KB * T))


def buried_fraction(burial, loss):
    """Memoryless burial competing with loss, integrated over time."""
    t = np.exp(LOG_TIME) / burial
    return np.sum(burial * t * np.exp(-(burial + loss) * t)) * LOG_STEP


def buried_regular(burial, loss):
    """Layers pass at equal intervals; landing times are random."""
    u = 0.5 * (NODES + 1.0)
    return np.sum(0.5 * WEIGHTS * np.exp(-loss / burial * u))


def log_incorporation(T, Er, Ed, burial, nu):
    g = desorption_rate(T, Ed, nu)
    return -Er / (KB * T) + np.log(buried_fraction(burial, g))


def find_peak(log_function, low=600.0, high=1900.0):
    found = minimize_scalar(lambda T: -log_function(T), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-7})
    assert low + 1 < found.x < high - 1
    return found.x


def peak_formula(Er, Ed, burial, nu):
    return Ed / (KB * np.log(nu * (Ed - Er) / (burial * Er)))


# Microscopic simulation of layer passages, landing and desorption
rng = np.random.default_rng(7)
count = 400000
for gaps, law in ((rng.exponential(1.0, count), buried_fraction),
                  (np.ones(count), buried_regular)):
    passages = np.cumsum(gaps)
    landing = rng.uniform(0.0, 0.99 * passages[-1], count)
    wait = passages[np.searchsorted(passages, landing)] - landing
    survived = np.mean(rng.exponential(1.0 / 0.5, count) > wait)
    # sampling error is below 0.001
    assert abs(survived - law(1.0, 0.5)) < 0.005

# Peak rule and peak temperature for several parameter sets
for Er_t, Ed_t, b_t, nu_t in ((0.3, 2.0, 0.5, 1e12), (1.5, 3.5, 10.0, 1e14),
                              (2.4, 3.0, 1.0, 1e13), (1.0, 3.0, 1.3, 1e13)):
    T_t = find_peak(lambda T: log_incorporation(T, Er_t, Ed_t, b_t, nu_t))
    lost = 1 - buried_fraction(b_t, desorption_rate(T_t, Ed_t, nu_t))
    assert abs(lost - Er_t / Ed_t) < 1e-5
    assert abs(T_t - peak_formula(Er_t, Ed_t, b_t, nu_t)) < 1e-2

# No peak if Ed <= Er, or if burial is too fast for a finite temperature
for Er_t, Ed_t, b_t, T_top in ((3.0, 3.0, 1.0, 1500.0),
                               (3.0, 2.5, 1.0, 1500.0),
                               (2.9, 3.0, 1e12, 1e5)):
    curve = [log_incorporation(T, Er_t, Ed_t, b_t, 1e13)
             for T in np.geomspace(400.0, T_top, 150)]
    assert np.all(np.diff(curve) > 0)

# Worked example: phosphorus in (111) diamond, rough process values
Er, Ed, s0, nu = 1.0, 3.0, 0.1, 1e13
lattice_cm = 0.3567e-7
spacing_cm = lattice_cm / np.sqrt(3)
site_density = 4 / (np.sqrt(3) * lattice_cm**2)
atom_density = 8 / lattice_cm**3
growth_um_h = 1.0
growth_cm_s = growth_um_h * 1e-4 / 3600
burial = growth_cm_s / spacing_cm
total_torr, mole_fraction, gas_T = 100.0, 5e-7, 1150.0
mass = (30.974 + 3 * 1.008) * const.atomic_mass
pressure = total_torr * mole_fraction * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * const.k * gas_T) * 1e-4
speed_cm_s = np.sqrt(const.k * gas_T / (2 * np.pi * mass)) * 100


def example_log(T):
    return log_incorporation(T, Er, Ed, burial, nu)


def concentration(T):
    return flux * s0 * np.exp(example_log(T)) / growth_cm_s


T_peak = find_peak(example_log)
g_peak = desorption_rate(T_peak, Ed, nu)
lost_peak = 1 - buried_fraction(burial, g_peak)
s_peak = s0 * np.exp(-Er / (KB * T_peak))
C_peak = concentration(T_peak)
slopes = np.diff([example_log(T) for T in np.linspace(600, 1900, 400)])
assert np.sum(np.diff(np.sign(slopes)) != 0) == 1

beta, h = 1 / (KB * T_peak), 0.01
logs = [example_log(1 / (KB * x)) for x in (beta - h, beta, beta + h)]
curvature = (logs[0] - 2 * logs[1] + logs[2]) / h**2
assert abs(curvature + Er * (Ed - Er)) < 1e-3
T_cold = brentq(lambda T: concentration(T) / C_peak - 0.5, 800, T_peak)
T_hot = brentq(lambda T: concentration(T) / C_peak - 0.5, T_peak, 1600)

# Growth-rate laws from separately maximized curves
growth_factors = np.array([0.2, 1.0, 5.0])
T_growth, C_growth = [], []
for factor in growth_factors:
    T_f = find_peak(lambda T: log_incorporation(T, Er, Ed,
                                                factor * burial, nu))
    T_growth.append(T_f)
    C_growth.append(flux * s0 * np.exp(log_incorporation(
        T_f, Er, Ed, factor * burial, nu)) / (factor * growth_cm_s))
log_R = np.log(growth_factors)
barrier_found = -np.diff(log_R) / np.diff(1 / (KB * np.array(T_growth)))
exponent_found = np.diff(np.log(C_growth)) / np.diff(log_R)
assert np.allclose(barrier_found, Ed, atol=1e-4)
assert np.allclose(exponent_found, Er / Ed - 1, atol=1e-5)

# Site blocking: flux raised until coverage is large; peak must stay
boost = 1e5


def coverage(T, factor):
    supply = factor * flux * s0 * np.exp(-Er / (KB * T))
    removal = site_density * (burial + desorption_rate(T, Ed, nu))
    return supply / (supply + removal)


T_blocked = find_peak(lambda T: np.log(coverage(T, boost)))
assert coverage(T_peak, boost) > 0.2
assert abs(T_blocked - T_peak) < 1e-2


# Gas transport in series with the surface reaction
def transport_ratio(T, velocity):
    return s0 * np.exp(-Er / (KB * T)) * speed_cm_s / velocity


transport_cm_s = 50.0
T_transport = {}
for velocity in (transport_cm_s, 0.05):
    T_v = find_peak(lambda T: example_log(T)
                    - np.log(1 + transport_ratio(T, velocity)))
    lost = 1 - buried_fraction(burial, desorption_rate(T_v, Ed, nu))
    assert abs(lost - Er / Ed / (1 + transport_ratio(T_v, velocity))) < 1e-5
    T_transport[velocity] = T_v

# Growth rate with its own barrier, equal to the fixed rate at T_peak
Eg = 0.5


def active_burial(T):
    return burial * np.exp(-Eg * (1 / (KB * T) - 1 / (KB * T_peak)))


T_active = find_peak(lambda T: log_incorporation(
    T, Er, Ed, active_burial(T), nu) - np.log(active_burial(T)))
lost_active = 1 - buried_fraction(active_burial(T_active),
                                  desorption_rate(T_active, Ed, nu))
assert abs(lost_active - (Er - Eg) / (Ed - Eg)) < 1e-5

# Temperature-dependent prefactors: flux as T^(-1/2), nu as T
T_power = find_peak(lambda T: log_incorporation(
    T, Er, Ed, burial, nu * T / T_peak) - 0.5 * np.log(T))
lost_power = 1 - buried_fraction(
    burial, desorption_rate(T_power, Ed, nu * T_power / T_peak))
assert abs(lost_power - (Er - KB * T_power / 2)
           / (Ed + KB * T_power)) < 1e-5

# Extra loss independent of temperature, as fast as burial
T_extra = find_peak(lambda T: -Er / (KB * T) + np.log(buried_fraction(
    burial, burial + desorption_rate(T, Ed, nu))))
g_extra = desorption_rate(T_extra, Ed, nu)
assert abs(g_extra / (2 * burial + g_extra) - Er / Ed) < 1e-5

# Regular layer passages
T_regular = find_peak(lambda T: -Er / (KB * T) + np.log(buried_regular(
    burial, desorption_rate(T, Ed, nu))), 900, 1400)
x_regular = desorption_rate(T_regular, Ed, nu) / burial
lost_regular = 1 - buried_regular(burial, x_regular * burial)
assert abs(x_regular / np.expm1(x_regular) - (1 - Er / Ed)) < 1e-5
assert abs(lost_regular - Er / Ed) > 0.01

# Uncertain desorption prefactor
T_low_nu, T_high_nu = [find_peak(lambda T: log_incorporation(
    T, Er, Ed, burial, value)) for value in (1e12, 1e14)]

# Free electrons at 300 K from charge neutrality, rough band parameters
use_T, donor_eV, valleys = 300.0, 0.57, 6
m_long, m_trans = 1.4, 0.36
m_dos = (m_long * m_trans**2) ** (1 / 3) * const.m_e
Nc = valleys * 2 * (2 * np.pi * m_dos * const.k * use_T
                    / const.h**2) ** 1.5 * 1e-6
n_ref = 0.5 * Nc * np.exp(-donor_eV / (KB * use_T))


def electrons(acceptors):
    return brentq(lambda n: n + acceptors - C_peak / (1 + n / n_ref),
                  0.0, C_peak)


n_clean, n_compensated = electrons(0.0), electrons(0.1 * C_peak)

print(f"Reaction barrier Er: {Er:.2f} eV")
print(f"Desorption barrier Ed: {Ed:.2f} eV")
print(f"Reaction prefactor s0: {s0:.2f}")
print(f"Desorption prefactor nu: {nu:.1e} 1/s")
print(f"Diamond lattice constant: {lattice_cm*1e7:.4f} nm")
print(f"(111) layer spacing: {spacing_cm*1e7:.4f} nm")
print(f"(111) site density: {site_density:.3e} cm^-2")
print(f"Diamond atomic density: {atom_density:.3e} cm^-3")
print(f"Growth rate: {growth_um_h:.2f} um/h")
print(f"Burial rate b: {burial:.4f} 1/s")
print(f"Total pressure: {total_torr:.0f} Torr")
print(f"PH3 mole fraction: {mole_fraction:.1e}")
print(f"PH3 partial pressure: {total_torr*mole_fraction:.1e} Torr")
print(f"Gas temperature for flux: {gas_T:.0f} K")
print(f"PH3 impingement flux: {flux:.3e} cm^-2 s^-1")
print(f"Peak temperature, numerical: {T_peak:.1f} K")
print(f"Peak temperature, formula: {peak_formula(Er, Ed, burial, nu):.1f} K")
print(f"Peak temperature: {T_peak - const.zero_Celsius:.0f} deg C")
print(f"kT at peak: {KB*T_peak:.5f} eV")
print(f"Desorption rate at peak: {g_peak:.4f} 1/s")
print(f"Desorbed fraction at peak: {lost_peak:.5f}")
print(f"Er/Ed: {Er/Ed:.5f}")
print(f"Reaction probability at peak: {s_peak:.3e}")
print(f"Peak P concentration: {C_peak:.3e} cm^-3")
print(f"Peak P atomic fraction: {C_peak/atom_density*1e6:.2f} ppm")
print(f"Curvature of ln J in 1/kT: {curvature:.4f} eV^2")
print(f"Half-maximum temperatures: {T_cold:.0f} and {T_hot:.0f} K")
for T in (1000.0, 1100.0, 1200.0, 1300.0):
    lost = 1 - buried_fraction(burial, desorption_rate(T, Ed, nu))
    print(f"At {T:.0f} K: C = {concentration(T):.3e} cm^-3, "
          f"desorbed {lost:.4f}")
for factor, T_f, C_f in zip(growth_factors, T_growth, C_growth):
    print(f"Growth {factor*growth_um_h:.1f} um/h: peak {T_f:.1f} K, "
          f"C = {C_f:.3e} cm^-3")
print(f"Barrier from peak shift: {barrier_found.mean():.4f} eV")
print(f"Exponent of peak C in R: {exponent_found.mean():.4f}")
print(f"Peak for nu = 1e12, 1e14 1/s: {T_low_nu:.1f}, {T_high_nu:.1f} K")
print(f"Growth barrier {Eg:.1f} eV: peak {T_active:.1f} K, "
      f"desorbed {lost_active:.4f}")
print(f"Regular layers: peak {T_regular:.1f} K, desorbed {lost_regular:.4f}")
print(f"Extra loss at rate b: peak {T_extra:.1f} K")
print(f"T-dependent prefactors: peak {T_power:.1f} K, "
      f"desorbed {lost_power:.4f}")
print(f"Transport velocity, rough: {transport_cm_s:.0f} cm/s")
print(f"Reaction/transport ratio: "
      f"{transport_ratio(T_peak, transport_cm_s):.2e}")
print(f"Transport shift of peak: "
      f"{T_transport[transport_cm_s]-T_peak:.3f} K")
print(f"Dopant coverage at peak: {coverage(T_peak, 1.0):.2e}")
print(f"Coverage at {boost:.0e} times the flux: "
      f"{coverage(T_peak, boost):.3f}")
print(f"Peak at that coverage: {T_blocked:.1f} K")
print(f"P donor level, rough: {donor_eV:.2f} eV")
print(f"Electron masses, rough: {m_long:.2f}, {m_trans:.2f} m_e")
print(f"Band density of states at {use_T:.0f} K: {Nc:.2e} cm^-3")
print(f"Electrons, no compensation: {n_clean:.2e} cm^-3")
print(f"Electrons, 10% compensation: {n_compensated:.2e} cm^-3")
print("all good")
```

Printed output:

```
Reaction barrier Er: 1.00 eV
Desorption barrier Ed: 3.00 eV
Reaction prefactor s0: 0.10
Desorption prefactor nu: 1.0e+13 1/s
Diamond lattice constant: 0.3567 nm
(111) layer spacing: 0.2059 nm
(111) site density: 1.815e+15 cm^-2
Diamond atomic density: 1.763e+23 cm^-3
Growth rate: 1.00 um/h
Burial rate b: 1.3488 1/s
Total pressure: 100 Torr
PH3 mole fraction: 5.0e-07
PH3 partial pressure: 5.0e-05 Torr
Gas temperature for flux: 1150 K
PH3 impingement flux: 8.883e+15 cm^-2 s^-1
Peak temperature, numerical: 1147.9 K
Peak temperature, formula: 1147.9 K
Peak temperature: 875 deg C
kT at peak: 0.09892 eV
Desorption rate at peak: 0.6744 1/s
Desorbed fraction at peak: 0.33333
Er/Ed: 0.33333
Reaction probability at peak: 4.070e-06
Peak P concentration: 8.677e+17 cm^-3
Peak P atomic fraction: 4.92 ppm
Curvature of ln J in 1/kT: -2.0000 eV^2
Half-maximum temperatures: 1037 and 1249 K
At 1000 K: C = 2.902e+17 cm^-3, desorbed 0.0056
At 1100 K: C = 7.393e+17 cm^-3, desorbed 0.1177
At 1200 K: C = 7.046e+17 cm^-3, desorbed 0.6509
At 1300 K: C = 2.312e+17 cm^-3, desorbed 0.9456
Growth 0.2 um/h: peak 1090.1 K, C = 2.537e+18 cm^-3
Growth 1.0 um/h: peak 1147.9 K, C = 8.677e+17 cm^-3
Growth 5.0 um/h: peak 1212.3 K, C = 2.968e+17 cm^-3
Barrier from peak shift: 3.0000 eV
Exponent of peak C in R: -0.6667
Peak for nu = 1e12, 1e14 1/s: 1242.2, 1066.9 K
Growth barrier 0.5 eV: peak 1117.3 K, desorbed 0.2000
Regular layers: peak 1164.1 K, desorbed 0.3004
Extra loss at rate b: peak 1174.8 K
T-dependent prefactors: peak 1143.5 K, desorbed 0.3068
Transport velocity, rough: 50 cm/s
Reaction/transport ratio: 1.72e-03
Transport shift of peak: -0.098 K
Dopant coverage at peak: 9.85e-06
Coverage at 1e+05 times the flux: 0.496
Peak at that coverage: 1147.9 K
P donor level, rough: 0.57 eV
Electron masses, rough: 1.40, 0.36 m_e
Band density of states at 300 K: 6.41e+19 cm^-3
Electrons, no compensation: 8.60e+13 cm^-3
Electrons, 10% compensation: 7.67e+10 cm^-3
all good
```
